# Why Short-Range Polarons Need a Localized Seed in Three Dimensions: a program that tests the result

```python
"""Result under test: for an electron with short-range lattice coupling,
    E[psi] = t*sum_bonds |psi_i-psi_j|^2 - (g/2)*sum |psi_i|^4,  sum |psi_i|^2 = 1,
the free state is unstable to localization in one dimension but lies behind a
barrier in three, so that a self-consistent (SCF) calculation needs a finite seed.
Two dimensions are marginal.
Symbols: t hopping (unit of energy, t = 1 below), g coupling, d dimension,
M sites per cell edge, p scaled lattice distortion (equal to |psi|^2 when relaxed),
omega binding of the electron level below the band, L Gaussian width in sites,
alpha mixing fraction.  Energies are measured from the band bottom.
"""
import numpy as np
from scipy import fft, sparse
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import eigsh
from scipy.special import erf, ive

T_EV = 0.1
G = 12.0
M = 12
rng = np.random.default_rng(4)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# ---------- Gaussian states: lattice sums against the scaling law ----------
def gaussian_lattice_energy(d, g, width):
    x = np.arange(-220, 221)
    psi = np.exp(-x**2 / (2 * width**2))
    psi /= np.sqrt(np.sum(psi**2))
    return d * np.sum(np.diff(psi)**2) - g / 2 * np.sum(psi**4)**d


def scaling_coefficients(d, g):
    return d / 2, g / 2 * (2 * np.pi)**(-d / 2)


def interior_maxima(values):
    mid = values[1:-1]
    return np.where((mid > values[:-2]) & (mid > values[2:]))[0] + 1


widths = np.geomspace(0.3, 30, 500)


def gaussian_path(d, g):
    return np.array([gaussian_lattice_energy(d, g, w) for w in widths])


for d in (1, 2, 3):
    kin, pot = scaling_coefficients(d, G)
    formula = kin / 8**2 - pot / 8**d
    # lattice kinetic energy differs by a relative 1/(8 L^2)
    assert abs(gaussian_lattice_energy(d, G, 8) - formula) < 0.004 * kin / 64
assert len(interior_maxima(gaussian_path(1, G))) == 0
assert len(interior_maxima(gaussian_path(1, 1.0))) == 0
assert len(interior_maxima(gaussian_path(2, 8.0))) == 1
assert len(interior_maxima(gaussian_path(2, 14.0))) == 0
path3 = gaussian_path(3, G)
top3 = interior_maxima(path3)
assert len(top3) == 1
kin3, pot3 = scaling_coefficients(3, G)
continuum_barrier = 4 * kin3**3 / (27 * pot3**2)
kin_s, pot_s = scaling_coefficients(3, 200.0)
strong_formula = 4 * kin_s**3 / (27 * pot_s**2)
strong_path = gaussian_path(3, 200.0)
strong_top = interior_maxima(strong_path)
assert len(strong_top) == 1
strong_lattice = strong_path[strong_top[0]]
assert abs(strong_lattice / strong_formula - 1) < 0.02
assert abs(widths[strong_top[0]] / (1.5 * pot_s / kin_s) - 1) < 0.04


# ---------- stationary localized states at given omega ----------
def localized_state(d, size, omega, continuum=False):
    """Solve (omega - Laplacian) u = u^3; return g = sum u^2, energy, u."""
    k = 2 * np.pi * np.fft.fftfreq(size)
    band = k**2 if continuum else 2 - 2 * np.cos(k)
    x2 = (np.fft.fftfreq(size) * size)**2
    symbol, r2 = omega, 0.0
    for axis in range(d):
        shape = [1] * d
        shape[axis] = -1
        part = band[:size // 2 + 1] if axis == d - 1 else band
        symbol = symbol + part.reshape(shape)
        r2 = r2 + x2.reshape(shape)
    start = 1.0 if (d == 3 and not continuum) else omega
    u = np.exp(-start * r2)
    applied = fft.irfftn(symbol * fft.rfftn(u), s=u.shape)
    for _ in range(4000):
        cube = u**3
        factor = (np.sum(u * applied) / np.sum(u * cube))**1.5
        new = factor * fft.irfftn(fft.rfftn(cube) / symbol, s=u.shape)
        applied = factor * cube
        change = np.max(np.abs(new - u)) / np.max(new)
        u = new
        if change < 1e-10:
            break
    else:
        raise RuntimeError("stationary state not converged")
    norm = np.sum(u**2)
    return norm, (0.5 * np.sum(u**4) - omega * norm) / norm, u


def omega_for_coupling(d, size, g, start, factor):
    omega = start
    while localized_state(d, size, omega)[0] < g:
        omega *= factor
    root = brentq(lambda w: localized_state(d, size, w)[0] - g,
                  omega, omega / factor, xtol=1e-11)
    assert abs(localized_state(d, size, root)[0] - g) < 1e-6
    return root


norms_1d = [localized_state(1, 256, w)[0] for w in np.geomspace(0.02, 20, 14)]
assert np.all(np.diff(norms_1d) > 0)
critical_2d, energy_2d, _ = localized_state(2, 64, 0.1, continuum=True)
assert abs(energy_2d) < 1e-4
wide_2d = localized_state(2, 80, 0.02)[0]
assert 0.95 * critical_2d < wide_2d < critical_2d
fold = {}
for d, size in ((2, 48), (3, 20)):
    fit = minimize_scalar(lambda w: localized_state(d, size, w)[0],
                          bounds=(0.15, 5), method="bounded")
    assert 0.2 < fit.x < 4.9
    fold[d] = (fit.x, fit.fun)
assert fold[2][1] < critical_2d
assert localized_state(2, 48, 0.3)[1] > 0
omega_equal = brentq(lambda w: localized_state(3, 20, w)[1], fold[3][0], 12)
g_equal = localized_state(3, 20, omega_equal)[0]

omega_saddle = omega_for_coupling(3, M, G, fold[3][0], 0.8)
_, e_saddle, u_saddle = localized_state(3, M, omega_saddle)
omega_big = omega_for_coupling(3, 32, G, fold[3][0], 0.8)
_, e_saddle_big, u_big = localized_state(3, 32, omega_big)
omega_pol = omega_for_coupling(3, M, G, fold[3][0], 1.3)
e_polaron = localized_state(3, M, omega_pol)[1]
e_polaron_1d = localized_state(1, M, omega_for_coupling(1, M, G, 1.0, 1.3))[1]
uniform_3d = -G / (2 * M**3)
lower_bound = 1 / (4 * G**2)
assert lower_bound < e_saddle_big < path3[top3[0]]
assert e_polaron < uniform_3d < e_saddle


# ---------- inequality behind the three-dimensional lower bound ----------
def inequality_ratio(psi):
    psi = np.pad(psi / np.sqrt(np.sum(psi**2)), 1)
    k = sum(np.sum(np.diff(psi, axis=a)**2) for a in range(3))
    return np.sum(psi**4) / (8 * (k / 3)**1.5)


x = np.arange(-12, 13)
r2 = x[:, None, None]**2 + x[None, :, None]**2 + x[None, None, :]**2
trials = [np.exp(-r2 / (2 * w**2)) for w in (0.4, 1.0, 2.0, 3.0)]
trials += [np.exp(-np.sqrt(r2) / w) for w in (0.5, 1.0, 2.0)]
trials += [rng.random((6, 6, 6))**q for q in (1, 4, 20)]
trials += [np.fft.fftshift(u_big), np.ones((10, 10, 10))]
largest_ratio = max(inequality_ratio(psi) for psi in trials)
assert largest_ratio < 1


# ---------- SCF iteration in periodic cells ----------
def laplacian(d, size):
    ring = sparse.lil_matrix((size, size))
    for i in range(size):
        ring[i, i] = 2
        ring[i, (i + 1) % size] = -1
        ring[i, (i - 1) % size] = -1
    ring = ring.tocsr()
    total = ring
    for _ in range(d - 1):
        total = sparse.kronsum(ring, total, format="csr")
    return total.tocsr()


kinetic = {d: laplacian(d, M) for d in (1, 2, 3)}


def ground_state(matrix, well):
    h = matrix - sparse.diags(well)
    if len(well) <= 250:
        value, vector = eigh(h.toarray(), subset_by_index=[0, 0])
    else:
        guess = np.sqrt(np.abs(well) + 1e-6) + 1e-3 * rng.random(len(well))
        value, vector = eigsh(h.tocsr(), k=1, which="SA", v0=guess)
    return value[0], vector[:, 0]**2


def scf(d, g, p, alpha=1.0):
    energies = []
    for _ in range(1000):
        level, density = ground_state(kinetic[d], g * p)
        energies.append(level + g / 2 * np.sum(p**2))
        if np.max(np.abs(density - p)) < 1e-8:
            break
        p = (1 - alpha) * p + alpha * density
    else:
        raise RuntimeError("SCF not converged")
    assert np.all(np.diff(energies) < 1e-9)
    return np.max(density), energies[-1], len(energies)


def seed(d, weight):
    p = np.full(M**d, (1 - weight) / M**d)
    p[0] += weight
    return p


def multiplier(d, g, size):
    return 2 * g / size**d / (2 - 2 * np.cos(2 * np.pi / size))


measured = {}
for d in (1, 2, 3):
    wave = np.repeat(np.cos(2 * np.pi * np.arange(M) / M), M**(d - 1))
    n = 1 / M**d
    _, density = ground_state(kinetic[d], G * n * (1 + 1e-4 * wave))
    measured[d] = 2 * np.sum((density - n) * wave) / (n * 1e-4 * M**d)
    assert abs(measured[d] / multiplier(d, G, M) - 1) < 2e-3

_, still = ground_state(kinetic[1], G * seed(1, 0.0))
assert np.max(np.abs(still - 1 / M)) < 1e-11
weak_1d = scf(1, G, seed(1, 1e-3))
assert weak_1d[0] > 0.5 and abs(weak_1d[1] - e_polaron_1d) < 1e-6
weak_2d = scf(2, G, seed(2, 1e-3))
weak_2d_strong = scf(2, 24.0, seed(2, 1e-3))
assert weak_2d[0] < 0.01 and weak_2d_strong[0] > 0.5
weak_3d = scf(3, G, seed(3, 0.1))
weak_3d_mixed = scf(3, G, seed(3, 0.1), alpha=0.3)
strong_3d = scf(3, G, seed(3, 0.8))
assert weak_3d[0] < 0.001 and weak_3d_mixed[0] < 0.001
assert strong_3d[0] > 0.5 and abs(strong_3d[1] - e_polaron) < 1e-6

p_saddle = (u_saddle**2 / np.sum(u_saddle**2)).ravel()
below = scf(3, G, 0.95 * p_saddle)
above = scf(3, G, 1.05 * p_saddle)
assert below[0] < 0.001 and above[0] > 0.5

low, high = 0.1, 0.8
for _ in range(8):
    middle = (low + high) / 2
    if scf(3, G, seed(3, middle))[0] > 0.5:
        high = middle
    else:
        low = middle
critical_seed = (low + high) / 2


# ---------- depth at which a one-site well binds ----------
def green_3d(omega):
    integrand = lambda s: np.exp(-omega * s) * ive(0, 2 * s)**3
    return quad(integrand, 0, 5)[0] + quad(integrand, 5, np.inf, limit=200)[0]


well_threshold = 1 / green_3d(0.0)
one_site = np.zeros(M**3)
one_site[0] = 6.0
bound = brentq(lambda w: green_3d(w) - 1 / 6.0, 0.01, 6)
assert abs(ground_state(kinetic[3], one_site)[0] + bound) < 2e-3
shallow = np.zeros(200)
shallow[0] = 0.5
level_1d = ground_state(laplacian(1, 200), shallow)[0]
assert abs(level_1d - (2 - np.sqrt(4 + 0.5**2))) < 1e-6
assert G * critical_seed > well_threshold


# ---------- polar (long-range) coupling in three dimensions ----------
coulomb = quad(lambda r: 0.5 * 4 * np.pi * r * np.exp(-r**2) / np.pi**1.5
               * erf(r), 0, 12)[0]
assert abs(coulomb - 1 / np.sqrt(2 * np.pi)) < 1e-8
sizes = np.geomspace(0.05, 100, 6000)


def polar_energy(f):
    return kin3 / sizes**2 - pot3 / sizes**3 - f * coulomb / sizes


f_polar = 1.8
f_limit = kin3**2 / (3 * pot3 * coulomb)
assert len(interior_maxima(polar_energy(0.98 * f_limit))) == 1
assert len(interior_maxima(polar_energy(1.02 * f_limit))) == 0
polar = polar_energy(f_polar)
outer = interior_maxima(-polar)
assert len(outer) == 1 and polar[outer[0]] < 0
strength = f_polar * coulomb
outer_width = (kin3 + np.sqrt(kin3**2 - 3 * pot3 * strength)) / strength
assert abs(sizes[outer[0]] / outer_width - 1) < 0.003

# ---------- numbers for the text ----------
show("Hopping t", T_EV, "eV")
show("Coupling g", G, "t")
show("Sites per cell edge M", M)
show("3D Gaussian coefficient T", kin3, "t")
show("3D Gaussian coefficient V", pot3, "t")
show("3D continuum barrier width 3V/2T", 1.5 * pot3 / kin3, "sites")
show("3D continuum barrier height", continuum_barrier, "t")
show("3D lattice Gaussian path, top", path3[top3[0]], "t")
show("3D lattice Gaussian path, width at top", widths[top3[0]], "sites")
show("g=200t: continuum barrier", strong_formula, "t")
show("g=200t: lattice Gaussian barrier", strong_lattice, "t")
show("g=200t: width at top", widths[strong_top[0]], "sites")
show("3D rigorous lower bound on barrier", lower_bound, "t")
show("Largest left/right ratio in inequality", largest_ratio)
show("2D continuum critical coupling", critical_2d, "t")
show("2D least g with localized state", fold[2][1], "t")
show("2D periodic-cell threshold 2 pi^2", 2 * np.pi**2, "t")
show("3D least g with localized state", fold[3][1], "t")
show("3D g where polaron and free energies agree", g_equal, "t")
show("3D saddle energy, M=12", e_saddle, "t")
show("3D saddle energy, M=32", e_saddle_big, "t")
show("3D uniform energy, M=12", uniform_3d, "t")
show("3D barrier above uniform, M=12", e_saddle - uniform_3d, "t")
show("3D barrier above uniform, M=12", (e_saddle - uniform_3d) * T_EV, "eV")
show("3D saddle density on central site", p_saddle[0])
show("3D polaron energy, M=12", e_polaron, "t")
show("3D polaron energy, M=12", e_polaron * T_EV, "eV")
show("3D polaron density on central site", strong_3d[0])
show("1D polaron energy, M=12", e_polaron_1d, "t")
for d in (1, 2, 3):
    print(f"{d}D SCF multiplier: measured M=12 {measured[d]:.5f},"
          f" formula M=12 {multiplier(d, G, M):.5f},"
          f" M=24 {multiplier(d, G, 24):.5f}")
print("SCF runs: final largest site density, iterations")
runs = [("1D seed 0.001", weak_1d), ("2D seed 0.001", weak_2d),
        ("2D seed 0.001, g=24t", weak_2d_strong),
        ("3D seed 0.1", weak_3d), ("3D seed 0.1, alpha=0.3", weak_3d_mixed),
        ("3D seed 0.8", strong_3d), ("3D 0.95 x saddle", below),
        ("3D 1.05 x saddle", above)]
for label, run in runs:
    print(f"  {label}: {run[0]:.5f}, {run[2]}")
show("3D critical one-site seed weight", critical_seed)
show("3D critical seed well depth", G * critical_seed, "t")
show("3D one-site binding threshold", well_threshold, "t")
show("1D level in one-site well of depth 0.5t", level_1d, "t")
show("Polar coupling f", f_polar, "t")
show("Polar f above which inner barrier vanishes, continuum Gaussian estimate", f_limit, "t")
show("Large-polaron width at this f", outer_width, "sites")
show("Large-polaron energy at this f", polar[outer[0]], "t")
print("no test failed")
```

Printed output:

```
Hopping t: 0.1 eV
Coupling g: 12 t
Sites per cell edge M: 12
3D Gaussian coefficient T: 1.5 t
3D Gaussian coefficient V: 0.38096 t
3D continuum barrier width 3V/2T: 0.38096 sites
3D continuum barrier height: 3.4451 t
3D lattice Gaussian path, top: 1.0465 t
3D lattice Gaussian path, width at top: 0.82795 sites
g=200t: continuum barrier: 0.012403 t
g=200t: lattice Gaussian barrier: 0.012288 t
g=200t: width at top: 6.3647 sites
3D rigorous lower bound on barrier: 0.0017361 t
Largest left/right ratio in inequality: 0.057232
2D continuum critical coupling: 11.701 t
2D least g with localized state: 5.7013 t
2D periodic-cell threshold 2 pi^2: 19.739 t
3D least g with localized state: 7.8522 t
3D g where polaron and free energies agree: 10.815 t
3D saddle energy, M=12: 0.65901 t
3D saddle energy, M=32: 0.66364 t
3D uniform energy, M=12: -0.0034722 t
3D barrier above uniform, M=12: 0.66248 t
3D barrier above uniform, M=12: 0.066248 eV
3D saddle density on central site: 0.36015
3D polaron energy, M=12: -0.52634 t
3D polaron energy, M=12: -0.052634 eV
3D polaron density on central site: 0.94949
1D polaron energy, M=12: -4.1673 t
1D SCF multiplier: measured M=12 7.46410, formula M=12 7.46410, M=24 14.67387
2D SCF multiplier: measured M=12 0.62201, formula M=12 0.62201, M=24 0.61141
3D SCF multiplier: measured M=12 0.05183, formula M=12 0.05183, M=24 0.02548
SCF runs: final largest site density, iterations
  1D seed 0.001: 0.98581, 12
  2D seed 0.001: 0.00694, 16
  2D seed 0.001, g=24t: 0.99289, 35
  3D seed 0.1: 0.00058, 5
  3D seed 0.1, alpha=0.3: 0.00058, 47
  3D seed 0.8: 0.94949, 10
  3D 0.95 x saddle: 0.00058, 7
  3D 1.05 x saddle: 0.94949, 12
3D critical one-site seed weight: 0.36934
3D critical seed well depth: 4.432 t
3D one-site binding threshold: 3.9568 t
1D level in one-site well of depth 0.5t: -0.061553 t
Polar coupling f: 1.8 t
Polar f above which inner barrier vanishes, continuum Gaussian estimate: 4.9348 t
Large-polaron width at this f: 3.7537 sites
Large-polaron energy at this f: -0.09205 t
no test failed
```
